# Greene's Residue and the Phonon Gap in the Frenkel–Kontorova Chain: verification in Python

```python
# Aubry transition of the Frenkel-Kontorova chain at golden-mean spacing.
# E = sum 1/2 (x[n+1]-x[n])^2 + K/(4 pi^2) (1-cos 2 pi x[n]),  x[n+q] = x[n]+p,
# p/q Fibonacci ratios. Units: length a, energy C a^2, frequency sqrt(C/m).
# H: Hessian (diagonal d = 2+K cos 2 pi x, cyclic hopping -1); M: monodromy of the
# standard map; R = (2-Tr M)/4; g: lowest eigenvalue of H for the minimum ('min');
# 'mm': minimax state; Tr M = 2 cosh(q gamma); w: empty interval round x = 1/2.
# Under test: det H_s = Tr M - 2 cosh(qs); g <= 4 sinh^2(gamma/2) <= 4|R|/q^2;
# prod(lambda_k - g) = sum v^2 sum 1/(v v+); residue and gap crossings give one
# Kc near 0.9716; gamma ~ (K-Kc)^nu, sqrt(g) ~ (K-Kc)^(z nu), nu = ln phi/ln delta.
import numpy as np
from scipy.linalg import solveh_banded, eigh_tridiagonal, LinAlgError
from scipy.optimize import minimize
from scipy import constants as sc

TP = 2*np.pi
PHI = (1+5**0.5)/2
Q = [8, 13, 21, 34, 55, 89, 144, 233, 377, 610, 987]
P = dict(zip(Q, [5]+Q[:-1]))

class Chain:
    def __init__(self, q, kind):
        self.q, self.p = q, P[q]
        self.bond = (kind == 'min' and q % 2 == 0)
        shift = q if kind == 'mm' else (self.p if self.bond else 0)
        self.th = ((shift+2*np.arange(q)*self.p) % (2*q))/(2.0*q)
        self.order = np.argsort(self.th)
        self.known = {0.0: np.zeros(q)}

    def odd_solve(self, u, K, rhs):
        d = 2+K*np.cos(TP*(self.th+u))
        out = np.zeros(self.q)
        if self.bond:
            d[0] += 1
            d[-1] += 1
            sl = slice(0, None)
        else:
            sl = slice(1, None)
        d = d[sl]
        y = solveh_banded(np.vstack([-np.ones(len(d)), d]), rhs[sl])
        out[sl] = 0.5*(y-y[::-1])
        return out

    def newton(self, u, K):
        try:
            for _ in range(8):
                f = 2*u-np.roll(u, 1)-np.roll(u, -1)+K/TP*np.sin(TP*(self.th+u))
                du = self.odd_solve(u, K, -f)
                u = u+du
                if np.max(np.abs(du)) < 1e-9:
                    y = (self.th+u)[self.order]
                    if min(np.min(np.diff(y)), y[0]+1-y[-1]) < -1e-10:
                        return None
                    return u, self.tangent(u, K)
        except LinAlgError:
            pass
        return None

    def tangent(self, u, K):
        return self.odd_solve(u, K, -np.sin(TP*(self.th+u))/TP)

    def u(self, K):
        if K in self.known:
            return self.known[K]
        k = min(self.known, key=lambda c: abs(c-K))
        u = self.known[k]
        t = self.tangent(u, k)
        h = 0.02
        while k != K:
            kn = K if abs(K-k) <= h else k+h*np.sign(K-k)
            res = self.newton(u+(kn-k)*t, kn)
            if res is None:
                h = 0.5*abs(kn-k)
                assert h > 1e-10, "continuation stalled"
            else:
                (u, t), k, h = res, kn, min(1.4*h, 0.02)
        self.known[K] = u
        return u

    def x(self, K):
        return self.th[0]+np.arange(self.q)*self.p/self.q+self.u(K)

    def diag(self, K):
        return 2+K*np.cos(TP*(self.th+self.u(K)))

    def trace(self, K):
        a1, a0, b1, b0 = 1.0, 0.0, 0.0, 1.0
        for d in self.diag(K).tolist():
            a1, a0, b1, b0 = d*a1-a0, a1, d*b1-b0, b1
        return a1+b0

    def R(self, K):
        return (2-self.trace(K))/4

    def gamma(self, K):
        return np.arccosh(self.trace(K)/2)/self.q

    def gap(self, K):
        d = self.diag(K)
        if self.bond:
            d[0] -= 1
            e = -np.ones(self.q-1)
        else:
            d = d[:(self.q+1)//2]
            e = -np.ones(len(d)-1)
            e[0] = -2**0.5
        d[-1] -= 1
        return eigh_tridiagonal(d, e, eigvals_only=True, select='i', select_range=(0, 0))[0]

    def w(self, K):
        return 2*np.min(np.abs((self.th+self.u(K)) % 1-0.5))

    def dense(self, K, s=0.0):
        H = np.diag(self.diag(K))
        for n in range(self.q):
            H[n, (n+1) % self.q] -= np.exp(s)
            H[(n+1) % self.q, n] -= np.exp(-s)
        return H

C = {(q, k): Chain(q, k) for q in Q for k in ('min', 'mm')}

def iterate(x, mom, K, n):
    for _ in range(n):
        mom = mom+K/TP*np.sin(TP*x)
        x = x+mom
    return x, mom

def energy(x, p, K):
    b = np.append(x[1:], x[0]+p)-x
    return (0.5*b@b+K/TP**2*np.sum(1-np.cos(TP*x)),
            np.roll(b, 1)-b+K/TP*np.sin(TP*x))

# map, determinant and index checks
K = 0.9
for q in (13, 34):
    for kind in ('min', 'mm'):
        c = C[q, kind]
        x = c.x(K)
        m0 = x[0]-(x[-1]-c.p)
        xe, me = iterate(x[0], m0, K, q)
        assert abs(xe-x[0]-c.p) < 1e-10 and abs(me-m0) < 1e-10
        tr = (iterate(x[0]+1e-30j, m0+0j, K, q)[0].imag
              + iterate(x[0]+0j, m0+1e-30j, K, q)[1].imag)/1e-30
        assert abs(tr-c.trace(K)) < 1e-8
        for s in (0.0, 0.05, 0.2):
            rhs = tr-2*np.cosh(q*s)
            assert abs(np.linalg.det(c.dense(K, s))-rhs) < 1e-8*(1+abs(rhs))
        lam, vec = np.linalg.eigh(c.dense(K))
        assert np.sum(lam < 0) == (kind == 'mm') and (c.R(K) > 0) == (kind == 'mm')
        v = np.abs(vec[:, 0])
        S = np.sum(v*v)*np.sum(1/(v*np.roll(v, -1)))
        assert abs(np.prod(lam[1:]-lam[0])/S-1) < 1e-9
        if kind == 'min':
            assert abs(c.gap(K)-lam[0]) < 1e-12
        if q == 13:
            print(f"8/13 K=0.9 {kind}: E={energy(x, c.p, K)[0]:.8f} Ca^2, TrM={tr:.6f}, R={c.R(K):.6f}")
            print(f"   lambda0={lam[0]:.6e}, lambda1={lam[1]:.6f} C/m, S={S:.4f}, prod={np.prod(lam):.6f}")
print("8/13 K=0.9 min x (a):", " ".join(f"{t:.3f}" for t in C[13, 'min'].x(0.9)))
c = C[89, 'min']
lam, vec = np.linalg.eigh(c.dense(K))
v = np.abs(vec[:, 0])
S = np.sum(v*v)*np.sum(1/(v*np.roll(v, -1)))
assert abs(-4*c.R(K)/S/c.gap(K)-1) < 1e-2
print(f"55/89 K=0.9: g={c.gap(K):.5e}, 4|R|/S={-4*c.R(K)/S:.5e} C/m, S/q^2={S/89**2:.4f}")

# the symmetric minimum is the global minimum
rng = np.random.default_rng(1)
for q in (8, 13):
    best = min(minimize(energy, rng.random()+np.arange(q)*P[q]/q+0.25*rng.standard_normal(q),
                        args=(P[q], 1.5), jac=True, method='BFGS', options={'gtol': 1e-8}).fun
               for _ in range(30))
    ours = energy(C[q, 'min'].x(1.5), P[q], 1.5)[0]
    assert abs(best-ours) < 1e-8
    print(f"q={q} K=1.5: E Newton={ours:.9f}, E best random start={best:.9f} Ca^2")

def secant(f, k0, q):
    k1 = k0+0.01/q
    f0, f1 = f(k0), f(k1)
    for _ in range(40):
        if f1 == f0:
            return k1
        step = float(np.clip(-f1*(k1-k0)/(f1-f0), -0.3/q, 0.3/q))
        k0, f0, k1 = k1, f1, k1+step
        if abs(step) < 1e-10:
            return k1
        f1 = f(k1)
    raise AssertionError("secant failed")

lnR = lambda q, kind, k: np.log(abs(C[q, kind].R(k)))
lng = lambda q, k: np.log(C[q, 'min'].gap(k))
est = {'mm': [0.97], 'min': [0.97], 'gap': [0.97]}
print("crossings: q_j  K(R+)  K(R-)  K(gap)")
for j in range(1, len(Q)-1):
    a, b, d = Q[j-1:j+2]
    for kind in ('mm', 'min'):
        est[kind].append(secant(lambda k: lnR(d, kind, k)-lnR(b, kind, k), est[kind][-1], d))
    txt = "-"
    if b >= 55:
        est['gap'].append(secant(lambda k: lng(a, k)+lng(d, k)-2*lng(b, k), est['gap'][-1], d))
        txt = f"{est['gap'][-1]:.7f}"
    print(f"  {b:4d}  {est['mm'][-1]:.9f}  {est['min'][-1]:.9f}  {txt}")

def aitken(s):
    return s[-1]-(s[-1]-s[-2])**2/(s[-1]-2*s[-2]+s[-3])

Kc, Kc_min = aitken(est['mm']), aitken(est['min'])
print(f"Aitken Kc: R+ {Kc:.8f}, R- {Kc_min:.8f}; last gap estimate {est['gap'][-1]:.6f}")
for kind in ('mm', 'min'):
    assert abs(est[kind][-1]-est[kind][-2]) < 1e-5
assert abs(Kc-Kc_min) < 5e-6 and abs(Kc-est['gap'][-1]) < 5e-4 and abs(Kc-0.9716) < 1e-4

print("minimum state: K  q  R-  gamma(1/site)  g(C/m)  4sinh^2(gamma/2)  w(a)")
for k, qs in ((0.9, (21, 55, 144)), (Kc, (55, 144, 377, 987)), (1.05, (55, 144, 377))):
    for q in qs:
        c = C[q, 'min']
        bound = 4*np.sinh(c.gamma(k)/2)**2
        assert 0 < c.gap(k) <= bound <= 4*abs(c.R(k))/q**2
        print(f"  {k:.5f} {q:4d} {c.R(k):.5e} {c.gamma(k):.4e} {c.gap(k):.4e} {bound:.4e} {c.w(k):.5f}")
m = lambda q: C[q, 'min']
assert m(144).gap(0.9)/m(55).gap(0.9) < (55/144)**4
assert m(144).R(0.9)/m(55).R(0.9) < m(55).R(0.9)/m(21).R(0.9) < 0.5
assert m(144).w(0.9)/m(55).w(0.9) < 0.5
assert abs(m(377).gap(1.05)/m(144).gap(1.05)-1) < 0.05
assert abs(m(377).w(1.05)/m(144).w(1.05)-1) < 0.05
assert abs(m(377).gamma(1.05)/m(144).gamma(1.05)-1) < 0.05

delta = {}
for kind in ('mm', 'min'):
    assert abs(C[987, kind].R(Kc)-C[233, kind].R(Kc)) < 5e-3
    sl = [(lnR(q, kind, Kc+0.01/q)-lnR(q, kind, Kc-0.01/q))/(0.02/q) for q in (377, 987)]
    delta[kind] = (sl[1]/sl[0])**0.5
    print(f"{kind} at Kc: R(233)={C[233, kind].R(Kc):.5f}, R(987)={C[987, kind].R(Kc):.5f}")
    print(f"   dln|R|/dK: q=377 {sl[0]:.3f}, q=987 {sl[1]:.3f}; delta={delta[kind]:.4f}")
assert abs(delta['mm']-delta['min']) < 5e-3
nu = np.log(PHI)/np.log(delta['mm'])
z = (lng(377, Kc)-lng(987, Kc))/(4*np.log(PHI))
z_small = (lng(144, Kc)-lng(377, Kc))/(4*np.log(PHI))
assert abs(z-z_small) < 0.02
print(f"nu={nu:.4f}, z(377,987)={z:.4f}, z(144,377)={z_small:.4f}, z*nu={z*nu:.4f}")
e1 = 0.01
e2 = e1*delta['mm']**2
c = m(987)
for e in (e1, e2):
    print(f"q=987 K-Kc={e:.5f}: gamma={c.gamma(Kc+e):.6f} 1/site, omega_G={c.gap(Kc+e)**0.5:.6f} sqrt(C/m)")
nu_dir = np.log(c.gamma(Kc+e2)/c.gamma(Kc+e1))/np.log(e2/e1)
chi_dir = 0.5*np.log(c.gap(Kc+e2)/c.gap(Kc+e1))/np.log(e2/e1)
print(f"direct exponents: gamma {nu_dir:.4f}, omega_G {chi_dir:.4f}")
# tolerances cover corrections to scaling at K-Kc of a few per cent
assert abs(nu_dir-nu) < 0.06 and abs(chi_dir-z*nu) < 0.1

spring, period, mass = 10.0, 3*sc.angstrom, 100*sc.atomic_mass
eu = spring*period**2/sc.e*1e3
fu = sc.hbar*np.sqrt(spring/mass)/sc.e*1e3
wG = m(377).gap(1.05)**0.5
print(f"model C={spring:.0f} N/m, a={period/sc.angstrom:.0f} A, m={mass/sc.atomic_mass:.0f} u")
print(f"Ca^2={eu:.1f} meV, hbar sqrt(C/m)={fu:.4f} meV")
print(f"critical V0={Kc/TP**2:.6f} Ca^2 = {Kc/TP**2*eu:.2f} meV")
print(f"classical harmonic gap (zero-point motion neglected) at K=1.05, q=377: {wG:.5f} sqrt(C/m) = {wG*fu:.4f} meV")
print("checks complete")
```

Output:

```
8/13 K=0.9 min: E=2.73842910 Ca^2, TrM=2.360331, R=-0.090083
   lambda0=1.824919e-03, lambda1=0.164194 C/m, S=191.9839, prod=0.360331
8/13 K=0.9 mm: E=2.73843666 Ca^2, TrM=1.642561, R=0.089360
   lambda0=-1.817282e-03, lambda1=0.162878 C/m, S=202.2393, prod=-0.357439
8/13 K=0.9 min x (a): 0.000 0.657 1.195 1.867 2.434 3.058 3.734 4.266 4.942 5.566 6.133 6.805 7.343
55/89 K=0.9: g=9.55595e-08, 4|R|/S=9.55666e-08 C/m, S/q^2=1.1734
q=8 K=1.5: E Newton=1.829643015, E best random start=1.829643015 Ca^2
q=13 K=1.5: E Newton=2.896955691, E best random start=2.896955691 Ca^2
crossings: q_j  K(R+)  K(R-)  K(gap)
    13  0.968971648  0.968995079  -
    21  0.972657255  0.972646257  -
    34  0.971245071  0.971248303  -
    55  0.971783174  0.971781892  0.9724396
    89  0.971579624  0.971580068  0.9713300
   144  0.971656408  0.971656240  0.9717476
   233  0.971627509  0.971627570  0.9715929
   377  0.971638373  0.971638350  0.9716512
   610  0.971634292  0.971634301  0.9716294
Aitken Kc: R+ 0.97163541, R- 0.97163541; last gap estimate 0.971629
minimum state: K  q  R-  gamma(1/site)  g(C/m)  4sinh^2(gamma/2)  w(a)
  0.90000   21 -4.88431e-02 2.0880e-02 3.7589e-04 4.3601e-04 0.08833
  0.90000   55 -3.28874e-03 2.0842e-03 3.7022e-06 4.3440e-06 0.03639
  0.90000  144 -2.87438e-06 2.3547e-05 4.7247e-10 5.5447e-10 0.01414
  0.97164   55 -2.56302e-01 1.7702e-02 2.3732e-04 3.1337e-04 0.05214
  0.97164  144 -2.55756e-01 6.7545e-03 3.2009e-05 4.5624e-05 0.02603
  0.97164  377 -2.55550e-01 2.5790e-03 4.3220e-06 6.6513e-06 0.01300
  0.97164  987 -2.55472e-01 9.8495e-04 5.8381e-07 9.7013e-07 0.00649
  1.05000   55 -3.09634e+01 8.7910e-02 5.7329e-03 7.7332e-03 0.10382
  1.05000  144 -7.85321e+04 8.7900e-02 5.7446e-03 7.7313e-03 0.10233
  1.05000  377 -6.16078e+13 8.7899e-02 5.7466e-03 7.7313e-03 0.10233
mm at Kc: R(233)=0.24989, R(987)=0.25013
   dln|R|/dK: q=377 414.106, q=987 1097.471; delta=1.6279
min at Kc: R(233)=-0.25522, R(987)=-0.25547
   dln|R|/dK: q=377 422.065, q=987 1118.562; delta=1.6279
nu=0.9875, z(377,987)=1.0400, z(144,377)=1.0402, z*nu=1.0270
q=987 K-Kc=0.01000: gamma=0.011911 1/site, omega_G=0.009460 sqrt(C/m)
q=987 K-Kc=0.02650: gamma=0.030923 1/site, omega_G=0.025532 sqrt(C/m)
direct exponents: gamma 0.9789, omega_G 1.0186
model C=10 N/m, a=3 A, m=100 u
Ca^2=5617.4 meV, hbar sqrt(C/m)=5.1079 meV
critical V0=0.024612 Ca^2 = 138.25 meV
classical harmonic gap (zero-point motion neglected) at K=1.05, q=377: 0.07581 sqrt(C/m) = 0.3872 meV
checks complete
```
